Remote-phonon scattering through a thinned silica interlayer

In a transistor gate stack, a thin silica layer often separates the silicon channel from an oxide of high permittivity. A gate metal that scavenges oxygen can thin this silica and so raise the gate capacitance. It also brings the channel closer to the polar vibrations of the oxide, whose electric field scatters the carriers. A field of in-plane wavevector q decays as exp(−qz), so removing a thickness d suggests that the squared coupling grows by exp(2qd). That factor is incomplete: the field is also reflected within the silica, and the vibration changes its frequency. The theorem below gives the full factor for a layered model.

**Setting and assumptions**

Silicon fills z < 0, silica fills 0 < z < t, and the oxide fills z > t. Their relative permittivities are κs, κi and κh(ω). The first two are positive constants. The oxide has one lattice oscillator,

κh(ω) = κ∞ + (κ0 − κ∞) ωT²/(ωT² − ω²), κ0 > κ∞ > 0.

Here ωT is the transverse frequency, and κ0 and κ∞ are the static and high-frequency permittivities. The interfaces are flat, damping and retardation are neglected, and the carriers form a sheet at z = −z0. The vacuum permittivity is ε₀ and A is the interface area.

Scattering strength means A|M|², where the coupling of an electron at in-plane position r is

H' = Σ_q M_q exp(iq·r)(a_q + a†_−q).

Thermal occupation is not part of this strength. The wavevector, carrier position, oxide lattice and carrier screening factor are held fixed when t becomes t − d, with 0 < d ≤ t. Define

ρ = (κs − κi)/(κs + κi),
s0 = (κ0 − κi)/(κ0 + κi),
s∞ = (κ∞ − κi)/(κ∞ + κi),
x = exp(−2qt), y = exp[−2q(t − d)] = x exp(2qd).

**Theorem**

Under these assumptions thinning multiplies the scattering strength by

F = exp(2qd) · [(1 − ρs0x)/(1 − ρs0y)]^(1/2) · [(1 − ρs∞x)/(1 − ρs∞y)]^(3/2).

If κs = κi, then F = exp(2qd). If κ0 > κ∞ > κi, then F > exp(2qd) for κs > κi, and F < exp(2qd) for κs < κi.

**Lemma 1: reflection from the stack**

The interaction between electrons in the sheet, per Fourier component, is

v(q,ω) = [e²/(2ε₀κs q)] [1 + R exp(−2qz0)],
R = (ρ − sx)/(1 − ρsx), s = (κh − κi)/(κh + κi).

Proof. Away from the sheet, Poisson's equation for a plane wave along the interface is φ'' = q²φ. Between the sheet and the silica, remove the common factor [e²/(2ε₀κs q)] exp(−qz0). The potentials are then

silicon: exp(−qz) + R exp(qz),
silica: a exp(−qz) + b exp(qz),
oxide: c exp(−qz).

At each interface φ and κφ' are continuous. At z = t this gives

a exp(−qt) + b exp(qt) = c exp(−qt),
κi[a exp(−qt) − b exp(qt)] = κh c exp(−qt).

Inserting the first equation in the second and multiplying by exp(qt) gives

κi[a − b exp(2qt)] = κh[a + b exp(2qt)],

so b = −sxa. At z = 0,

1 + R = a(1 − sx), κs(1 − R) = κi a(1 + sx).

Eliminating a gives

κs(1 − R)(1 − sx) = κi(1 + R)(1 + sx),

and collecting R gives

R = [κs(1 − sx) − κi(1 + sx)]/[κs(1 − sx) + κi(1 + sx)]
= [(κs − κi) − sx(κs + κi)]/[(κs + κi) − sx(κs − κi)].

Division by κs + κi gives the stated R. Back at the sheet, the reflected wave carries a second factor exp(−qz0), which gives v. ∎

The denominator describes repeated reflection. Seen from inside the silica, the amplitude reflected at the oxide is −s and that at the silicon is −ρ. One round trip therefore multiplies the field by ρsx. When this product is positive, successive reflections add in phase.

**Lemma 2: frequency of the coupled mode**

R has one pole in ω², at

ωm² = ωT² [(κ0 + κi)(1 − ρs0x)]/[(κ∞ + κi)(1 − ρs∞x)].

Proof. R is a ratio of two linear functions of κh, and κh is a ratio of two linear functions of ω². Hence R is such a ratio in ω² and has at most one pole. Multiply the numerator and denominator of R by κh + κi, so that the case ρ = 0 is included. The new denominator vanishes when

κh + κi = ρx(κh − κi),
κh = −E, E = κi(1 + ρx)/(1 − ρx).

Because |ρx| < 1, E is positive. The oscillator formula then gives

(κ0 − κ∞)ωT² = (κ∞ + E)(ωm² − ωT²),
ωm² = ωT²(κ0 + E)/(κ∞ + E).

For either oxide permittivity κ, with its own contrast sκ = (κ − κi)/(κ + κi),

κ + E = [κ(1 − ρx) + κi(1 + ρx)]/(1 − ρx)
= (κ + κi)(1 − ρsκx)/(1 − ρx).

The factor 1 − ρx cancels between κ0 + E and κ∞ + E. ∎

**Lemma 3: strength of one quantized mode**

Let R0 and R∞ be R evaluated with κ0 and κ∞. Then

A|M|² = [e² exp(−2qz0)/(2ε₀κs q)] (ħωm/2)(R∞ − R0).

Proof. A ratio of linear functions of ω² is fixed by its pole and its values at zero and infinite frequency:

R(ω) = R∞ + (R0 − R∞)ωm²/(ωm² − ω²).

The term R∞ is the response with the oxide lattice held still. The rest is the response of the oxide lattice. With U = e² exp(−2qz0)/(2ε₀κs q), the lattice part of v is

v_L = U(R∞ − R0)ωm²/(ω² − ωm²).

To find the same quantity from the quantized mode, let N_q = Σ_j exp(−iq·r_j) be a prescribed electron density varying as exp(−iωt). The equations of motion for the induced amplitudes are

(ħω − ħωm)a_q = M_q* N_q,
(ħω + ħωm)a†_−q = −M_q* N_q.

Here M_−q = M_q* because H' is Hermitian. Adding the two amplitudes gives

a_q + a†_−q = M_q*N_q · 2ħωm/[(ħω)² − (ħωm)²].

A second electron feels M_q times this displacement. Electrostatics writes the same energy component as v_L N_q/A. Therefore

v_L = 2A|M|²ħωm/[ħ²(ω² − ωm²)].

Equating the two forms of v_L and multiplying by ħ(ω² − ωm²)/(2ωm) gives the lemma. ∎

**Proof of the theorem**

Lemma 1 gives

R∞ − R0 = [(ρ − s∞x)(1 − ρs0x) − (ρ − s0x)(1 − ρs∞x)]/[(1 − ρs0x)(1 − ρs∞x)].

In the numerator, the terms ρ and ρs0s∞x² cancel. The remaining terms are

−ρ²s0x − s∞x + ρ²s∞x + s0x = (1 − ρ²)(s0 − s∞)x.

This is positive because (κ − κi)/(κ + κi) increases with κ. Lemma 2 supplies

ωm ∝ (1 − ρs0x)^(1/2) (1 − ρs∞x)^(−1/2).

Inserting both results in Lemma 3 yields

A|M|² ∝ x(1 − ρs0x)^(−1/2)(1 − ρs∞x)^(−3/2).

The omitted constants do not depend on t. Dividing the value at y by the value at x gives F, since y/x = exp(2qd). A screening factor that stays the same cancels in this ratio.

For κs = κi, ρ vanishes and both correction factors are one. Now let κ0 > κ∞ > κi, so that s0 and s∞ lie between zero and one. Since y > x, a positive ρ gives 0 < 1 − ρsy < 1 − ρsx for each s, and both corrections exceed one. A negative ρ reverses the inequality between the two brackets. ∎

**Remark 1: short and long wavelengths**

When q(t − d) is large, x and y are small. Using ln(1 − u) ≈ −u gives

ln[F exp(−2qd)] ≈ (ρ/2)(s0 + 3s∞)(y − x).

The correction then dies away and the plain exponential is recovered. In the opposite limit, qt ≪ 1, one has y − x ≈ 2qd and both x and y approach one. Expanding the logarithms about that point gives

ln F ≈ 2qd {1 + ρs0/[2(1 − ρs0)] + 3ρs∞/[2(1 − ρs∞)]}.

F tends to one, as does the plain exponential, but their first-order slopes in q generally differ when ρ is not zero. A small q therefore makes both changes small without, in general, making the plain exponent right.

**Remark 2: a stack with rough HfO2 parameters**

Take κs = 11.7, κi = 3.9, κ0 = 22, κ∞ = 5 and ħωT = 12 meV. These are rough values for silicon, silica and HfO2, with the several polar modes of HfO2 replaced by one. The silica is thinned from 1.0 to 0.5 nm at q = 0.5 nm⁻¹, with z0 = 1 nm. Then

ρ = 7.8/15.6 = 0.500,
s0 = 18.1/25.9 = 0.699,
s∞ = 1.1/8.9 = 0.124,
x = exp(−1) = 0.368, y = exp(−0.5) = 0.607.

The brackets containing s0 are 0.871 before and 0.788 after. Those containing s∞ are 0.977 and 0.963. Hence

F = 1.649 × (0.871/0.788)^(1/2) × (0.977/0.963)^(3/2) ≈ 1.77.

The true factor is 7.6% above the plain exponential; the leading formula of Remark 1 gives 6.6%. The strength rises from 1025 to 1818 meV² nm². The mode energy falls from 19.3 to 18.5 meV, which by itself would lower the strength by about 4%. The growth of R∞ − R0, by a factor of about 1.85, outweighs this.

At q = 0.1 nm⁻¹ the plain and true factors are 1.105 and 1.139. At 1 nm⁻¹ they are 2.72 and 2.91, and at 4 nm⁻¹ they are 54.6 and 54.9. The relative correction is thus largest at intermediate q among these values, as the two limits require.

The result was also tested without the reflection formula. The polarization of a 16 nm oxide was divided into a 0.1 nm mesh, coupled through Poisson's equation, and its dynamical matrix diagonalized. The thinning factor was 1.774. Replacing κs by 3.9 gave 1.649, the plain exponential, and replacing it by 2.0 gave 1.587, below it. Over these three values of κs and both thicknesses, mode energies, strengths and static sheet responses agreed with the formulas to within 3.2 × 10⁻⁴, relative to the formula values.

**Remark 3: temperature and mobility**

Phonon absorption is proportional to A|M|²N, where N is the Bose occupation. At 300 K the lower mode energy raises N, and the absorption factor at fixed q becomes 1.88.

In the classical limit, kT ≫ ħωm, the sum of absorption and emission weights is 2N + 1 ≈ 2kT/(ħωm). Lemma 3 then gives

A|M|²(2N + 1) ≈ U kT(R∞ − R0).

The mode frequency has cancelled, and the thinning factor is that of R∞ − R0, about 1.85 here.

A mobility involves many wavevectors. For an electron of energy kT = 25.9 meV and in-plane mass 0.19 electron masses, a golden-rule average was taken over scattering angle, with weight 1 − (k'/k)cos θ, where k and k' are the initial and final wavenumbers. The phonon energy in the energy balance and the occupation were those at q = 0.5 nm⁻¹, while the coupling was evaluated at each transferred wavevector. The momentum-loss rate rises by a factor of 1.58, and the corresponding mobility falls from about 540 to 340 cm²/Vs. For a mass of 0.42, the geometric mean of 0.19 and 0.92 that crudely represents anisotropic valleys, the rate factor is 1.83. At a given energy a heavier carrier has a larger wavevector, where thinning matters more.

These mobilities describe one unscreened mode at one electron energy, just above the emission threshold, and both their size and their ratio depend on that choice. Letting the phonon energy follow the transferred wavevector lowers the rate factors to 1.55 and 1.77. Solving the linearized Boltzmann equation for a thermal, nondegenerate distribution, with the phonon energy again fixed, gives about 2000 and 1140 cm²/Vs for the light mass, a ratio of 1.75, and a ratio of 2.0 for the heavy mass. None of these values is a prediction for a transistor.

**Remark 4: where real stacks depart from the model**

Silica interlayers of roughly 0.5 to 1 nm occur in such devices, so the final thickness lies at the thin end. There the layer is only a few atomic spacings thick, and a sharp interface with bulk permittivity is an idealization whose error is not estimated here. The following changes are evaluated separately, at q = 0.5 nm⁻¹, against F = 1.77.

Screening by the carriers lowers the absolute strength considerably. For 5 × 10¹² carriers/cm², screening with the static, long-wavelength polarizability of the sheet reduces the initial strength to about 0.1 of its unscreened value. If that screening is recalculated after thinning, at the same carrier density, the factor becomes 1.82. The static treatment is plausible because ħq times the thermal speed is 72 meV, well above the mode energy. With the 300 K polarizability taken at this q and at the mode frequency, the screened fraction is about 0.13 instead of 0.11 and the factor stays near 1.82. The density divided by the density of states times kT is 1.2, so the carriers are moderately degenerate and a single-energy mobility is crude.

A perfect metal gate on 3 nm of oxide changes the factor to 1.79. The gate matters more at q = 0.1 nm⁻¹, where the factor is 1.21 with it and 1.14 without it. Giving silica its own oscillators at 56 and 138 meV, with permittivity contributions 0.8 and 0.6 above a high-frequency value of 2.5, changes the factor of the lowest mode to 1.77 (1.767 against 1.774). Summed over all five interface modes, the absorption factor is 1.74, to be compared with 1.88 for the single mode. This closeness comes from the small occupation of the four higher modes, at 57 to 148 meV. Their strengths are comparable to that of the lowest mode and fall on thinning, by factors of 0.54 to 0.83, so the unweighted sum of strengths changes by only 0.97. Carriers energetic enough to emit these phonons see a much smaller increase, about 1.13 when all modes are weighted by N + 1.

Scavenging may also alter the oxide. If κ0 fell from 22 to 20 during thinning, with κ∞ and ωT unchanged, the factor would be 1.62. This is below the plain exponential, which is possible because the fixed-lattice assumption has been broken. Moving the carriers 0.1 nm closer to the interface would multiply the final strength by a further 1.11.

Retardation is negligible, since ωm/(cq) is 2 × 10⁻⁴. The carrier charge alone produces a silica field of 2.3 MV/cm, below a rough breakdown scale of 10 MV/cm. Tunnelling through the silica responds strongly to thinning. For a flat 3.1 eV barrier and a tunnelling mass of 0.4 electron masses, both rough values, removing 0.5 nm of silica raises the transmission about 300 times if the oxide barrier is ignored. The carrier density penetrates about 0.09 nm into the silica, a short distance beside z0 = 1 nm. The spread of the carriers within the silicon is not evaluated here.

For a rough estimate at known q, F may replace exp(2qd) when one polar mode of the oxide dominates, the oxide is thick compared with 1/q, and its lattice, the carrier profile and the screening can be taken as unchanged. F then refers to that oxide mode alone, not to the silica modes. For HfO2 described by two oscillators (12.4 and 48.4 meV, permittivities 22, 6.58 and 5.03), the upper mode is nearly as strong as the lower one at q = 0.5 nm⁻¹. Their factors are 1.69 and 1.84 respectively, and the lower mode dominates only in absorption at room temperature. Otherwise the several oxide and silica modes, or the changes above, must be calculated together with the thinning.

Computed results

```
permittivities Si, SiO2: 11.7, 3.9
oxide permittivity static, high-frequency: 22.0, 5.0
oxide transverse phonon: 12.0 meV
silica thickness before, after: 1.0, 0.5 nm
wavevector: 0.5 1/nm; carrier depth: 1.0 nm
temperature: 300 K; thermal energy: 25.85 meV
rho, s0, s_inf: 0.5000, 0.6988, 0.1236
x before, after: 0.3679, 0.6065
mode energy before, after: 19.331, 18.523 meV
A|M|^2 before: 1024.9 meV^2 nm^2
A|M|^2 after: 1817.9 meV^2 nm^2
plain exponential factor: 1.6487
true thinning factor: 1.7738
correction to exponential: 1.0758
leading estimate of correction: 1.0659
factor from lattice diagonalization: 1.7739
diagonalization factor for es=ei: 1.6488
diagonalization factor for es=2: 1.5870
largest relative formula-mesh difference: 3.2e-04
q=0.1 1/nm: plain 1.1052, true 1.1388
q=0.5 1/nm: plain 1.6487, true 1.7738
q=1.0 1/nm: plain 2.7183, true 2.9051
q=2.0 1/nm: plain 7.3891, true 7.6286
q=4.0 1/nm: plain 54.5982, true 54.8619
factor with metal gate on 3 nm oxide: 1.7944
gate/no-gate strength before thinning: 0.9874
polar silica: lowest mode before, after: 19.26, 18.48 meV
polar silica: lowest-mode factor: 1.7674
polar silica: all-mode absorption factor: 1.7432
carrier density: 5.0e+12 1/cm^2
degeneracy n/(DOS*kT): 1.218
factor with responding static screening: 1.8238
screened/unscreened strength before: 0.1115
hbar*q*thermal speed: 72.0 meV
absorption factor with phonon occupation: 1.8838
strength change for 0.1 nm shallower carriers: 1.1052
factor if oxide static permittivity falls to 20: 1.6214
in-plane masses light, heavy average: 0.19, 0.418 m_e
q-averaged rate factor, light mass: 1.5798
q-averaged rate factor, heavy mass: 1.8250
unscreened one-mode mobility before, after: 543, 344 cm^2/Vs
retardation ratio omega/(c*q): 2.0e-04
silica field: 2.32 MV/cm
tunnel barrier, mass: 3.1 eV, 0.4 m_e
silica tunnelling increase, flat barrier: 300
density penetration length in silica: 0.088 nm
```
